# Active Slab for Tunnelling Through Uniformly Distributed Traps in a Film

An insulating film fills the region \(0<x<d\) between a cathode at \(x=0\) and an anode at \(x=d\). It contains localized traps, uniform in depth, with volume density \(N\). Here \(N\) counts only the traps whose levels lie in the energy window opened by the bias. Each trap holds at most one electron and exchanges electrons with both contacts, independently of the other traps. The rates are

\[
c_L(x)=\nu e^{-2\kappa x},\qquad c_R(x)=\nu e^{-2\kappa(d-x)} .
\]

The constant \(\kappa\) describes the decay of the wave-function amplitude. A tunnelling rate goes with the amplitude squared, hence the factor 2. The prefactor \(\nu\) is at first the same for both contacts. Currents are given as magnitudes, with \(q>0\) the elementary charge.

## (a) The current through one trap

**Let \(f_L\) and \(f_R\) be the Fermi occupations of the contacts at the trap energy. Find the stationary occupation \(p\) of the trap and the current \(I\) through it.**

**Solution.** For elastic exchange, the cathode fills an empty trap at the rate \(c_Lf_L\) and empties a full one at the rate \(c_L(1-f_L)\). Its net contribution to \(dp/dt\) is

\[
c_Lf_L(1-p)-c_L(1-f_L)p=c_L(f_L-p),
\]

because the terms in \(f_Lp\) cancel. The anode contributes in the same way, so

\[
\frac{dp}{dt}=c_L(f_L-p)+c_R(f_R-p).
\]

In the stationary state this vanishes, which gives

\[
p=\frac{c_Lf_L+c_Rf_R}{c_L+c_R}.
\]

The current is the net flow from the cathode into the trap:

\[
I=qc_L(f_L-p)
=qc_L\,\frac{f_L(c_L+c_R)-c_Lf_L-c_Rf_R}{c_L+c_R}
=q\,(f_L-f_R)\,\frac{c_Lc_R}{c_L+c_R}.
\]

If the trap level lies many \(k_BT\) below the cathode Fermi level and many \(k_BT\) above the anode Fermi level, then \(f_L\to1\) and \(f_R\to0\), so that

\[
I=q\,\frac{c_Lc_R}{c_L+c_R},\qquad
\frac{q}{I}=\frac1{c_L}+\frac1{c_R}.
\]

The second form says that the mean waiting times for filling and emptying add. If one contact is much slower than the other, it alone sets the current. For \(f_L\to1\) and \(f_R\to0\), only filling from the cathode and emptying into the anode matter. The result therefore also holds for inelastic transfer, provided \(c_L\) and \(c_R\) denote those two rates.

## (b) The dependence on depth

**Insert the two rates, using \(u=x-d/2\). Where does the best trap lie, and how does the current fall off around it?**

**Solution.** From the sum of waiting times,

\[
I=\frac{q\nu}{e^{2\kappa x}+e^{2\kappa(d-x)}} .
\]

With \(x=d/2+u\), the exponents are \(2\kappa x=\kappa d+2\kappa u\) and \(2\kappa(d-x)=\kappa d-2\kappa u\). The denominator becomes

\[
e^{\kappa d}\left(e^{2\kappa u}+e^{-2\kappa u}\right)=2e^{\kappa d}\cosh(2\kappa u),
\]

and therefore

\[
I(u)=I_{\max}\,\mathrm{sech}(2\kappa u),\qquad
I_{\max}=\frac{q\nu}{2}e^{-\kappa d}.
\]

The best trap lies at mid-film, where the two rates are equal. Far from the middle, \(\mathrm{sech}(2\kappa u)\approx2e^{-2\kappa|u|}\), and the current follows the rate of the more distant contact. The factor \(1/2\) in \(I_{\max}\) appears because two equal waiting times add.

The occupation follows from (a) with \(f_L=1\), \(f_R=0\):

\[
p=\frac{c_L}{c_L+c_R}=\frac1{1+c_R/c_L}=\frac{1}{1+e^{4\kappa u}} .
\]

Traps near the cathode are full and wait for the anode. Traps near the anode are empty and wait for the cathode. Moreover,

\[
p(1-p)=\frac{e^{4\kappa u}}{(1+e^{4\kappa u})^2}=\frac{1}{4\cosh^2(2\kappa u)},
\]

so \(I/I_{\max}=2\sqrt{p(1-p)}\). The current is concentrated where the occupation changes from full to empty.

## (c) The sum over all traps

**Write the current density as \(J=NI_{\max}w\). Calculate the effective width \(w\) for any thickness, and then for \(\kappa d\gg1\) and \(\kappa d\ll1\).**

**Solution.** A layer of thickness \(dx\) holds \(N\,dx\) traps per unit area. Hence \(J=N\int_0^d I\,dx\), and with \(s=2\kappa u\)

\[
w=\int_{-d/2}^{d/2}\mathrm{sech}(2\kappa u)\,du
=\frac1{2\kappa}\int_{-\kappa d}^{\kappa d}\mathrm{sech}\,s\,ds .
\]

Substitute \(t=\tanh(s/2)\). Then \(\cosh s=(1+t^2)/(1-t^2)\) and \(ds=2\,dt/(1-t^2)\), so

\[
\mathrm{sech}\,s\,ds=\frac{1-t^2}{1+t^2}\,\frac{2\,dt}{1-t^2}=\frac{2\,dt}{1+t^2}.
\]

An antiderivative is \(2\arctan[\tanh(s/2)]\), called the Gudermannian function \(\mathrm{gd}(s)\). It is odd, so the two limits contribute equally:

\[
w=\frac{\mathrm{gd}(\kappa d)}{\kappa}
=\frac2\kappa\arctan\!\left[\tanh\frac{\kappa d}{2}\right].
\]

For a thick film the hyperbolic tangent tends to 1 and its arctangent to \(\pi/4\). Therefore

\[
w\to\frac{\pi}{2\kappa},\qquad
J\to\frac{\pi qN\nu}{4\kappa}\,e^{-\kappa d}.
\]

The correction follows from

\[
\tanh\frac{\kappa d}{2}=\frac{1-e^{-\kappa d}}{1+e^{-\kappa d}}
=\tan\!\left(\frac\pi4-\arctan e^{-\kappa d}\right),
\]

which gives

\[
w=\frac{\pi}{2\kappa}-\frac2\kappa\arctan e^{-\kappa d}.
\]

For \(\kappa d\ll1\), \(\mathrm{gd}(\kappa d)\approx\kappa d\) and \(w\to d\): all traps then carry nearly the same current. As an intermediate case, take \(\kappa=2.806\ \mathrm{nm^{-1}}\) and \(d=0.5\) nm. The width is 0.388 nm, while the thick-film value of 0.560 nm would exceed the film itself.

In a thick film, \(w\) depends on neither \(d\), \(N\) nor \(\nu\). At fixed \(\kappa\), \(N\) and \(\nu\), thickness enters \(J\) through \(e^{-\kappa d}\). Direct tunnelling has the leading factor \(e^{-2\kappa d}\), because it must cross the whole film in one step.

## (d) What the width means

**Compare \(w\) with the full width at half maximum. What share of the current flows through traps inside the central slab of width \(\pi/(2\kappa)\)?**

**Solution.** Half maximum requires \(\cosh(2\kappa u)=2\), or \(|u|=\mathrm{arccosh}(2)/(2\kappa)\). The full width is thus \(\mathrm{arccosh}(2)/\kappa\), somewhat less than \(\pi/(2\kappa)\).

By the integral in (c), a central slab of width \(W\) contributes \(\mathrm{gd}(\kappa W)/\kappa\). With \(\kappa W=\pi/2\), its share in a thick film is

\[
\frac{\mathrm{gd}(\pi/2)/\kappa}{\pi/(2\kappa)}=\frac2\pi\,\mathrm{gd}\!\left(\frac\pi2\right)=0.739 .
\]

The slab is therefore an equivalent rectangle. If all its traps carried \(I_{\max}\) and all others carried nothing, the total would be right. In the actual distribution, about a quarter of the current flows outside it.

## (e) Unequal contacts and spin

**Let the prefactors be \(\nu_L\) and \(\nu_R\). How do the peak and the width change? What does electron spin do?**

**Solution.** Set \(\bar\nu=\sqrt{\nu_L\nu_R}\) and \(\lambda=\tfrac12\ln(\nu_L/\nu_R)\), so that \(\nu_L=\bar\nu e^{\lambda}\) and \(\nu_R=\bar\nu e^{-\lambda}\). The waiting times add to

\[
\frac1{c_L}+\frac1{c_R}
=\frac{e^{\kappa d}}{\bar\nu}\left(e^{2\kappa u-\lambda}+e^{-2\kappa u+\lambda}\right)
=\frac{2e^{\kappa d}}{\bar\nu}\cosh(2\kappa u-\lambda).
\]

The peak moves to

\[
u_0=\frac{\lambda}{2\kappa}=\frac{1}{4\kappa}\ln\frac{\nu_L}{\nu_R},
\]

away from the faster contact, and its height is \(q\bar\nu e^{-\kappa d}/2\). With \(s=2\kappa u-\lambda\), the integration limits are \(\pm\kappa d-\lambda\), so

\[
w=\frac{\mathrm{gd}(\kappa d-\lambda)+\mathrm{gd}(\kappa d+\lambda)}{2\kappa}.
\]

This tends to \(\pi/(2\kappa)\) if \(\kappa d-|\lambda|\gg1\), that is, if the peak stays well inside the film. For \(\kappa=2.806\ \mathrm{nm^{-1}}\), a prefactor ratio of 30 moves it by 0.30 nm.

The formula for \(w\) remains exact when the peak leaves the film, but the limit \(\pi/(2\kappa)\) then fails. If \(\lambda-\kappa d\gg1\), the cathode is the faster contact at every depth and \(I\approx qc_R\). Then

\[
J\approx qN\nu_R\int_0^d e^{-2\kappa(d-x)}dx
=\frac{qN\nu_R}{2\kappa}\left(1-e^{-2\kappa d}\right),
\]

and in a thick film the active traps lie next to the anode.

With two spin states but at most one electron, an empty trap can be filled in two ways, at the total rate \(2c_L\). A full trap still empties at \(c_R\). The balance \(2c_L(1-p)=c_Rp\) gives

\[
I=qc_Rp=q\,\frac{2c_Lc_R}{2c_L+c_R}.
\]

This is the replacement \(\nu_L\to2\nu_L\). In a thick film it multiplies \(J\) by \(\sqrt2\), moves the peak by \(\ln2/(4\kappa)\) towards the anode and leaves the width unchanged. The example below omits this factor.

## (f) Scatter between small capacitors

**The traps are placed at random and independently. Find the relative standard deviation of the current through an area \(A\) of a thick film with equal prefactors.**

**Solution.** The number of traps in a layer \(dx\) is Poisson distributed, with mean and variance both equal to \(NA\,dx\). Each trap there carries \(I(x)\). Independent layers add their means and variances:

\[
\text{mean}=NA\int I\,dx=NAI_{\max}\frac{\pi}{2\kappa},\qquad
\text{variance}=NA\int I^2dx .
\]

Since \(\int\mathrm{sech}^2(2\kappa u)\,du=\tanh(2\kappa u)/(2\kappa)\), the integral across a thick film is \(1/\kappa\), and the variance is \(NAI_{\max}^2/\kappa\). Thus

\[
\frac{\text{standard deviation}}{\text{mean}}
=\sqrt{\frac{NA}{\kappa}}\;\frac{2\kappa}{\pi NA}
=\frac2\pi\sqrt{\frac{\kappa}{NA}} .
\]

With \(n=NA\pi/(2\kappa)\) traps in the slab, this equals \(\sqrt{2/(\pi n)}\). For identical, independent traps the scatter depends on the number of traps in the slab, not on the number in the whole film.

## (g) A film like hafnium dioxide

**Take \(d=5\) nm, a trap depth of 2.0 eV below the conduction band, a tunnelling mass of \(0.15\,m_0\), \(\nu=10^{13}\ \mathrm{s^{-1}}\) and \(N=10^{17}\ \mathrm{cm^{-3}}\). The bias is 0.5 V, so the mean field is 1 MV/cm. Calculate the width, the current density and the scatter for \(1\ \mathrm{\mu m^2}\).**

**Solution.** For an electron at energy \(E_t\) below the band edge,

\[
\kappa=\frac{\sqrt{2mE_t}}{\hbar}=2.806\ \mathrm{nm^{-1}},\qquad \kappa d=14.03 .
\]

The film is thick in the sense of (c): truncation changes the width by a relative \(10^{-6}\). The effective width is

\[
w=\frac{\pi}{2\times2.806\ \mathrm{nm^{-1}}}=0.560\ \mathrm{nm},
\]

and the full width at half maximum is 0.469 nm. At mid-film each contact rate is \(\nu e^{-\kappa d}=8.07\times10^6\ \mathrm{s^{-1}}\), so

\[
I_{\max}=\tfrac12(1.602\times10^{-19}\ \mathrm C)(8.07\times10^6\ \mathrm{s^{-1}})
=6.46\times10^{-13}\ \mathrm A .
\]

The slab holds \(Nw=5.60\times10^9\) traps per \(\mathrm{cm^2}\), and

\[
J=(5.60\times10^9\ \mathrm{cm^{-2}})(6.46\times10^{-13}\ \mathrm A)
=3.6\times10^{-3}\ \mathrm{A/cm^2}.
\]

Direct quadrature of the single-trap current over depth gives the same value. A capacitor of \(1\ \mathrm{\mu m^2}\) has 56 traps in its slab, and the formula in (f) gives a scatter of 10.7%. A simulation of 4000 capacitors with random traps also gave 10.7%. Both values assume identical traps that do not exchange electrons with each other. A Gaussian spread of the trap depth with a standard deviation of 0.1 or 0.2 eV raises the scatter to 11.4% or 14%, and hops between traps raise it as well, as shown in (h).

## (h) How far the example can be trusted

**Estimate the effects left out of the model, and compare the example with a real gate stack.**

**Solution.** Let the trap level meet the cathode Fermi level at \(x=0\). At mid-film it is then 0.25 eV from both Fermi levels, about 8 \(k_BT\) at 358 K. Thermal occupation lowers \(J\) by 0.1%.

The field tilts the barrier. Seen from a trap, the barrier is higher towards the cathode and lower towards the anode, so the current peak moves towards the cathode. A semiclassical (WKB) calculation gives a peak shift of 0.09 nm, a width about 1% larger and a current 5% larger. Filled traps on the cathode side alter the field by at most about 0.002 MV/cm for a relative permittivity of 20.

Image forces matter more. With an optical permittivity of 4 and the trap level held fixed, they raise \(J\) by a factor of 2.3, while the width becomes 0.567 nm. With the parabolic \(\kappa(E_t)\) of (g), a trap level shallower by 0.1 eV raises \(J\) by a factor of 1.46. Deep in the gap \(\kappa\) varies more slowly: the two-band form \(\kappa^2\propto E_t(1-E_t/E_g)\), with \(E_g=5.7\) eV and the same \(\kappa\) at 2.0 eV, gives 1.2. A tunnelling mass of \(0.10\,m_0\) or \(0.20\,m_0\) multiplies \(J\) by 16 or 0.10 and gives a width of 0.69 or 0.48 nm. The current is sensitive because \(\kappa\) is multiplied by \(d\) in an exponent; for purely exponential rates the width varies only as \(1/\kappa\). A point-like trap in three dimensions has an additional prefactor close to \(1/x\) in its rate, with \(x\) the distance to the contact. This steepens the decay at mid-film by about \(1/(\kappa d)\), or 7%, and narrows the width to about 0.53 nm.

Direct tunnelling adds to the current. Consider a zero-temperature WKB estimate with a 2.0 eV electrode barrier, the free-electron mass in the electrodes, no image force, and a transmission that depends only on the energy of motion across the film. It gives \(1.3\times10^{-3}\ \mathrm{A/cm^2}\), or 35% of the trap-assisted current. The share is smaller if the wave number \(k\) along the film is conserved and the film mass \(m=0.15\,m_0\) also governs motion along the film. Then \(k\) adds about \(k^2d/\kappa\) to the tunnelling exponent, instead of \((m/m_0)k^2d/\kappa\). Summed over the two directions of \(k\), the direct current is smaller by about the factor \(m/m_0\), and its share is about 5%. Both shares are rough. The direct current counts both spin directions, while \(J\) omits the factor \(\sqrt2\) of (e); with that factor the shares are 25% and 3.7%. At 358 K the direct current is about 8% larger than at zero temperature. The WKB estimate omits the interface factor of the transmission; for abrupt interfaces and electrode Fermi energies of 5 to 10 eV this factor is 3 to 4, which raises the shares to 110–135% and 17–20%. The image force, included in both channels of the WKB estimate, about doubles the shares, because the direct path meets both interfaces in one exponent. The formula for \(J\) therefore describes the trap contribution, not the total leakage.

Electrons may also hop through two traps. If three steps share the thickness equally, each rate contains \(e^{-2\kappa d/3}\) instead of \(e^{-\kappa d}\). These paths are faster but need two suitably placed traps, so their total current grows as \(N^2\). For reversible hops with the same \(\nu\), and with every pair counted as a separate path, they carry 4.8% of the one-trap current; counting only what a pair adds to the currents of its two traps taken separately gives 4.0%. The two-trap current would equal the one-trap current at \(N\approx2.1\times10^{18}\ \mathrm{cm^{-3}}\) by the first count and \(2.5\times10^{18}\ \mathrm{cm^{-3}}\) by the second. Already well below that density, hops between traps are no longer a small correction. Their effect on the scatter is larger than their effect on the mean. The best-placed pair passes \(q\nu e^{-2\kappa d/3}/3\), which is \(\tfrac23e^{\kappa d/3}\approx70\) times \(I_{\max}\), so a few rare pairs add much variance. At \(N=10^{17}\ \mathrm{cm^{-3}}\) they raise the scatter of a \(1\ \mathrm{\mu m^2}\) capacitor from 10.7% to about 15%.

The parameters are rough values for hafnium dioxide between metal electrodes such as titanium nitride. The film is thicker than the roughly 2 nm used in scaled logic gates, and the trap density is on the low side; defective films can reach the hopping regime. A transistor gate stack usually also has a thin silicon-oxide-like layer beside the silicon, with its own \(\kappa\), so the symmetric formula does not apply to it unchanged. The least certain input is \(\nu\). A golden-rule estimate for elastic transfer between a point-like trap at mid-film and a free-electron metal with a Fermi energy of 5 to 10 eV gives about \(8\times10^{14}\ \mathrm{s^{-1}}\), well above the value used here. Lattice relaxation around a trap can reduce the transfer rates by orders of magnitude and make them depend on temperature. If \(\nu\) were \(10^{10}\ \mathrm{s^{-1}}\) for both contacts, \(J\) would fall a thousandfold to \(3.6\times10^{-6}\ \mathrm{A/cm^2}\), and direct tunnelling would dominate in this film. The slab would keep its width of about half a nanometre. That is about the size of a crystal unit cell, so the smooth depth profile is meaningful only as an average over many traps.

## Numbers as computed

```
INPUTS (rough, HfO2-like)
film thickness d = 5.0 nm
trap depth = 2.0 eV, barrier = 2.0 eV
tunnelling mass = 0.15 m0
rate prefactor nu = 1.0e+13 1/s
trap density in window N = 1.0e+17 cm^-3
bias = 0.5 V, field = 1.00 MV/cm
temperature = 358 K, kT = 0.0309 eV
relative permittivity: static 20, optical 4
RESULTS
kappa = 2.8061 1/nm, kappa*d = 14.030
slab width pi/(2 kappa) = 0.5598 nm
width by quadrature = 0.5598 nm
full width at half maximum = 0.4693 nm
current share inside slab = 0.7390
contact rate at mid-film = 8.067e+06 1/s
mid-film trap current I_max = 6.462e-13 A
current density J, formula = 3.617e-03 A/cm^2
current density J, quadrature = 3.617e-03 A/cm^2
traps in slab = 5.598e+09 cm^-2
capacitor area = 1.0 um^2
traps in slab per capacitor = 56.0
relative current spread, formula = 0.1066
relative current spread, random traps = 0.1073
THIN FILM AND UNEQUAL CONTACTS
thin film d = 0.5 nm: width = 0.3880 nm
prefactor ratio 30: peak shift = 0.3030 nm
spin factor on J = 1.4142
NEGLECTED EFFECTS
truncation of width, relative = 1.03e-06
field tilt: factor on J = 1.0483
field tilt: width = 0.5645 nm
field tilt: peak shift = -0.0897 nm
thermal occupation: factor on J = 0.99903
image lowering at mid-film = 0.0499 eV
image force: factor on J = 2.307
image force: width = 0.5671 nm
level shallower by 0.1 eV: factor on J = 1.464
direct tunnelling = 1.26e-03 A/cm^2
direct / trap-assisted = 0.3475
field of trapped charge = 2.26e-03 MV/cm
two-trap / one-trap current = 0.048
density where both are equal = 2.09e+18 cm^-3
```
